# Why a SiC MOSFET's channel conducts in reverse at zero gate bias: a numerical check

```python
"""Reverse conduction of a SiC MOSFET through its channel.
Result under test: with source and body at 0 V and drain at -V, the surface
inverts at V_on = 2*phi_F - psi_s(V_G), where psi_s is the gate's band bending:
    V_G - V_FB = psi_s + gamma*sqrt(psi_s).
The channel leads the body diode at low current if V_G is well above V_FB;
at or below V_FB the surface adds no easier electron path.
phi_F: body Fermi potential; V_FB: flat-band gate voltage; gamma: body factor;
vt = kT/e; NA: surface body doping. Lengths in cm, potentials in V.
Material and device inputs are rough typical values for planar 4H-SiC.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros

e = sc.e
eps0 = sc.epsilon_0 / 100.0
eps = 9.7 * eps0
tox = 50e-7
Cox = 3.9 * eps0 / tox
NA, ND, N_deep, N_source = 1e17, 1e16, 1e18, 1e19
L_channel, pitch, mobility = 0.8e-4, 10e-4, 20.0
mu_hole, mu_body, lifetime, body_width = 100.0, 400.0, 1e-6, 1e-4
drift_length, mu_drift = 10e-4, 900.0
gate_work, affinity = 4.1, 3.7
gamma = np.sqrt(2 * e * eps * NA) / Cox
nodes, weights = np.polynomial.legendre.leggauss(64)
nodes, weights = (nodes + 1) / 2, weights / 2


def device(T=300.0, shift=0.0):
    """Temperature-dependent quantities; shift is added to flat band."""
    vt = sc.k * T / e
    gap = 3.2 - 3.3e-4 * (T - 300)
    Nband = 2e19 * (T / 300) ** 1.5
    ni = Nband * np.exp(-gap / (2 * vt))
    phi = vt * np.log(NA / ni)
    VFB = gate_work - (affinity + gap / 2 + phi) + shift
    return SimpleNamespace(vt=vt, gap=gap, Nband=Nband, ni=ni,
                           phi=phi, VFB=VFB)


def minority(d, doping, V):
    """Injected minority density in a neutral region."""
    product = d.ni**2 * np.exp(V / d.vt)
    return 2 * product / (doping + np.sqrt(doping**2 + 4 * product))


def field(d, psi, V):
    """Surface field from the first integral of Poisson's equation."""
    n0 = minority(d, NA, V)
    u = psi / d.vt
    s = (NA + n0) * (np.expm1(-u) + u) + n0 * (np.expm1(u) - u)
    return np.sign(psi) * np.sqrt(2 * e * d.vt / eps * np.maximum(s, 0))


def bending(d, VG, V):
    def balance(psi):
        return psi + eps * field(d, psi, V) / Cox - (VG - d.VFB)
    return brentq(balance, -1.0, 3.3, xtol=1e-12)


def sheet_charge(d, VG, V):
    """Excess surface electron charge (magnitude), C/cm2; signed."""
    top = bending(d, VG, V)
    psi = top * nodes
    excess = minority(d, NA, V) * np.expm1(psi / d.vt)
    return e * top * np.sum(weights * excess / field(d, psi, V))


def channel_current(d, VG, V):
    """Channel current per chip area; two channels per cell pitch."""
    charges = np.array([sheet_charge(d, VG, V * x) for x in nodes])
    return 2 / pitch * mobility / L_channel * V * np.sum(weights * charges)


def diode_current(d, V):
    """Hole and electron diffusion plus recombination in the junction."""
    Dp, Dn = mu_hole * d.vt, mu_body * d.vt
    p_edge = minority(d, ND, V)
    holes = e * Dp * p_edge / np.sqrt(Dp * lifetime)
    electrons = e * Dn * minority(d, N_deep, V) / body_width
    barrier = max(d.vt * np.log(N_deep * ND / d.ni**2) - V, d.vt)
    width = np.sqrt(2 * eps * barrier / (e * ND))
    x = nodes * width
    u = e * ND * x**2 / (2 * eps * d.vt)
    p, n = p_edge * np.exp(u), (ND + p_edge) * np.exp(-u)
    rate = (p * n - d.ni**2) / (lifetime * (p + n + 2 * d.ni))
    return holes + electrons + e * width * np.sum(weights * rate)


def voltage_at(d, current, target=1.0):
    return brentq(lambda V: np.log(current(V) / target),
                  1.5, 2 * d.phi + 0.1, xtol=1e-8)


def gate_bending(d, VG):
    """Closed depletion formula for the gate's band bending."""
    return (-gamma / 2 + np.sqrt(gamma**2 / 4 + VG - d.VFB)) ** 2


def onset(d, VG):
    return 2 * d.phi - gate_bending(d, VG)


def poisson_grid(d, VG, V):
    """Finite-difference potential in depth, with both carriers."""
    h, count = 2e-8, 1500
    n0 = minority(d, NA, V)
    p0 = NA + n0
    cell = np.full(count, h)
    cell[0] = h / 2
    g = eps / h
    psi = np.zeros(count)
    for _ in range(600):
        p, n = p0 * np.exp(-psi / d.vt), n0 * np.exp(psi / d.vt)
        res = g * (np.r_[psi[1:], 0.0] - psi) + cell * e * (p - n - NA)
        res[1:] += g * (psi[:-1] - psi[1:])
        res[0] += Cox * (VG - d.VFB - psi[0])
        diag = -2 * g - cell * e * (p + n) / d.vt
        diag[0] += g - Cox
        bands = np.vstack([np.full(count, g), diag, np.full(count, g)])
        step = solve_banded((1, 1), bands, -res)
        psi += np.clip(step, -0.1, 0.1)
        if np.max(np.abs(step)) < 1e-8:
            excess = n0 * np.expm1(psi / d.vt)
            return psi[0], e * np.sum(cell * excess)
    raise RuntimeError("Poisson iteration did not converge")


def grid_inversion(d, VG, V):
    """Zero when the surface electron density equals NA."""
    return (poisson_grid(d, VG, V)[0]
            + d.vt * np.log(minority(d, NA, V) / NA))


def grid_onset(d, VG):
    return brentq(lambda V: grid_inversion(d, VG, V),
                  1.0, 2 * d.phi, xtol=1e-7)


d = device()
psi_gate = gate_bending(d, 0.0)
V_on = onset(d, 0.0)
VT = d.VFB + 2 * d.phi + gamma * np.sqrt(2 * d.phi)

# Band bending, onset and forward threshold against the depth grid.
psi_rest = poisson_grid(d, 0.0, 0.0)[0]
psi_reverse = poisson_grid(d, 0.0, 1.5)[0]
assert abs(psi_rest - psi_reverse) < 1e-6
assert abs(psi_rest - psi_gate) < d.vt  # depletion edge is thermally smeared
grid_on = {VG: grid_onset(d, VG) for VG in (0.0, -1.0, -2.0)}
for VG, value in grid_on.items():
    assert abs(value - onset(d, VG)) < 0.006
VT_grid = brentq(lambda VG: grid_inversion(d, VG, 0.0), 2.0, 7.0, xtol=1e-7)
assert abs(VT_grid - VT) < 0.01
slope = -1 / (1 + gamma / (2 * np.sqrt(psi_gate)))
slope_grid = (grid_onset(d, 0.05) - grid_onset(d, -0.05)) / 0.1
assert abs(slope_grid / slope - 1) < 0.02

# Sheet charge, including its loss on the negative side of flat band.
assert abs(poisson_grid(d, 0.0, 2.5)[1] / sheet_charge(d, 0.0, 2.5) - 1) < 0.015
psi_neg, charge_neg = poisson_grid(d, -5.0, 2.5)
assert psi_neg < 0 and charge_neg < 0

# Weak-inversion law against the full current integral.
psi_weak = d.vt + (-gamma / 2 + np.sqrt(gamma**2 / 4 - d.VFB - d.vt)) ** 2
E_weak = np.sqrt(2 * e * NA * (psi_weak - d.vt) / eps)
Q_weak = e * d.ni**2 / NA * np.exp(psi_weak / d.vt) * d.vt / E_weak
J_weak = (2 / pitch * mobility / L_channel * d.vt * Q_weak
          * np.expm1(1.8 / d.vt))
assert abs(J_weak / channel_current(d, 0.0, 1.8) - 1) < 0.05

# Drift plus diffusion; tolerance covers the thin-sheet approximation.
V_line = np.linspace(1.2, 2.5, 500)
psi_line = np.array([bending(d, 0.0, V) for V in V_line])
Q_line = np.array([sheet_charge(d, 0.0, V) for V in V_line])
drift = -np.sum((Q_line[1:] + Q_line[:-1]) / 2 * np.diff(psi_line))
diffusion = d.vt * (Q_line[-1] - Q_line[0])
J_sum = 2 / pitch * mobility / L_channel * (drift + diffusion)
assert abs(J_sum / channel_current(d, 0.0, 2.5) - 1) < 0.04

# Hole diffusion flux from the discretised decay equation.
Lp = np.sqrt(mu_hole * d.vt * lifetime)
m, h = 2400, 12 * Lp / 2401
bands = np.vstack([np.ones(m), np.full(m, -2 - (h / Lp) ** 2), np.ones(m)])
rhs = np.zeros(m)
rhs[0] = -1
profile = solve_banded((1, 1), bands, rhs)
flux = (1 - profile[0]) / h + h / (2 * Lp**2)
assert abs(flux * Lp - 1) < 1e-4

# Order of conduction and its limit at higher current.
V_channel = voltage_at(d, lambda V: channel_current(d, 0.0, V))
V_diode = voltage_at(d, lambda V: diode_current(d, V))
assert V_channel < V_diode < VT
V_cross = brentq(lambda V: np.log(channel_current(d, 0.0, V)
                 / diode_current(d, V)), V_channel, 2 * d.phi)
J_cross = diode_current(d, V_cross)


def operating_point(dev, VG):
    V = voltage_at(dev, lambda x: channel_current(dev, VG, x)
                   + diode_current(dev, x))
    return V, channel_current(dev, VG, V)


points = {VG: operating_point(d, VG) for VG in (0.0, -1.0, -2.0, -3.0, -5.0)}
shares = [points[VG][1] for VG in (0.0, -1.0, -2.0)]
assert shares[0] > shares[1] > shares[2]
assert abs(points[-3.0][1]) < 0.01 and abs(points[-5.0][1]) < 0.01

# Sizes of omitted effects at the example's onset.
K = d.Nband / 4 * np.exp(-0.2 / d.vt)
p_ionised = (-K + np.sqrt(K**2 + 4 * K * NA)) / 2
ionisation_shift = d.vt * np.log(NA / p_ionised)
F = np.sqrt(2 * e * NA * psi_gate / eps) * 100
mz = 0.33 * sc.m_e
levels = -ai_zeros(60)[0] * (sc.hbar**2 * (e * F) ** 2 / (2 * mz)) ** (1 / 3)
kT = sc.k * 300
classical = np.sqrt(mz * kT / (2 * np.pi * sc.hbar**2)) * kT / (e * F)
quantum_shift = -d.vt * np.log(np.sum(np.exp(-levels / kT)) / classical)
depth = np.sqrt(2 * eps * psi_gate / (e * NA))
decay = np.sqrt(eps * depth / Cox)
source_bi = d.vt * np.log(N_source * NA / d.ni**2)
end_shift = (source_bi - psi_gate) / (2 * np.cosh(L_channel / (2 * decay)))
drift_res = drift_length / (e * ND * mu_drift)
ox_field = (-5 - d.VFB - bending(d, -5.0, 0.0)) / tox / 1e6
hot = device(450.0)
hot_channel = voltage_at(hot, lambda V: channel_current(hot, 0.0, V))
hot_diode = voltage_at(hot, lambda V: diode_current(hot, V))

print("Inputs: rough typical planar 4H-SiC values")
print(f"T 300 K; gap {d.gap:.2f} eV; band densities {d.Nband:.1e} cm^-3")
print(f"oxide {tox*1e7:.0f} nm; relative permittivities 3.9 and 9.7")
print(f"surface / deep body doping {NA:.0e} / {N_deep:.0e} cm^-3")
print(f"drift / source doping {ND:.0e} / {N_source:.0e} cm^-3")
print(f"channel {L_channel*1e4:.1f} um; cell pitch {pitch*1e4:.0f} um")
print(f"channel mobility {mobility:.0f} cm2/Vs")
print(f"hole / body-electron mobility {mu_hole:.0f} / {mu_body:.0f} cm2/Vs")
print(f"lifetime {lifetime*1e6:.0f} us; deep body width {body_width*1e4:.0f} um")
print(f"gate work function {gate_work:.1f} eV; affinity {affinity:.1f} eV")
print(f"vt {d.vt*1000:.2f} mV; n_i {d.ni:.2e} cm^-3")
print(f"C_ox {Cox*1e9:.1f} nF/cm2; gamma {gamma:.3f} V^0.5")
print(f"2 phi_F {2*d.phi:.3f} V; V_FB {d.VFB:.3f} V")
print(f"gate band bending at V_G=0: {psi_gate:.3f} V")
print(f"surface/bulk electron ratio, weak inversion: {np.exp(psi_rest/d.vt):.2e}")
print(f"V_on at V_G=0: formula {V_on:.3f} V, grid {grid_on[0.0]:.3f} V")
print(f"forward V_T: formula {VT:.3f} V, grid {VT_grid:.3f} V")
print(f"onset slope dV_on/dV_G: {slope:.3f}, grid {slope_grid:.3f}")
print(f"V_R for 1 A/cm2: channel {V_channel:.3f} V, diode {V_diode:.3f} V")
print(f"equal currents: {V_cross:.3f} V, {J_cross:.1f} A/cm2 in each")
print("At V_G=0: V_R (V), channel and diode current (A/cm2)")
for V in (2.0, 2.2, 2.4, 2.6, 2.8):
    print(f"  {V:.1f}  {channel_current(d, 0.0, V):.2e}  {diode_current(d, V):.2e}")
print("Total 1 A/cm2: V_G (V), V_R (V), excess channel share (%)")
for VG, (V, share) in points.items():
    print(f"  {VG:.0f}  {V:.3f}  {100*share:.2f}")
print(f"V_on at V_G=-1, -2 V: {onset(d,-1.0):.3f}, {onset(d,-2.0):.3f} V")
for shift in (-0.3, 0.3):
    changed = device(shift=shift)
    V, share = operating_point(changed, 0.0)
    print(f"V_FB shift {shift:+.1f} V: V_on {onset(changed,0.0):.3f} V; "
          f"V_R at 1 A/cm2 {V:.3f} V")
print(f"trapped charge for 0.3 V shift: {Cox*0.3/e:.2e} cm^-2")
print(f"negative charge removing zero-bias bending: {-Cox*d.VFB/e:.2e} cm^-2")
print(f"incomplete ionisation, Fermi shift: {ionisation_shift*1000:.0f} mV")
print(f"surface quantisation, barrier rise: {quantum_shift*1000:.0f} mV")
print(f"source-end field, one-length decay formula (overstates mid-channel shift over tenfold): {end_shift*1000:.0f} mV")
print(f"surface electron density / band density at onset: {NA/d.Nband:.4f}")
print(f"drift-layer drop at 1 A/cm2: {drift_res*1000:.2f} mV")
print(f"oxide field over body at V_G=-5 V: {ox_field:.2f} MV/cm")
print(f"450 K: V_on {onset(hot,0.0):.3f} V")
print(f"450 K, 1 A/cm2: channel {hot_channel:.3f} V, diode {hot_diode:.3f} V")
print("every check passed")
```

It prints:

```
Inputs: rough typical planar 4H-SiC values
T 300 K; gap 3.20 eV; band densities 2.0e+19 cm^-3
oxide 50 nm; relative permittivities 3.9 and 9.7
surface / deep body doping 1e+17 / 1e+18 cm^-3
drift / source doping 1e+16 / 1e+19 cm^-3
channel 0.8 um; cell pitch 10 um
channel mobility 20 cm2/Vs
hole / body-electron mobility 100 / 400 cm2/Vs
lifetime 1 us; deep body width 1 um
gate work function 4.1 eV; affinity 3.7 eV
vt 25.85 mV; n_i 2.64e-08 cm^-3
C_ox 69.1 nF/cm2; gamma 2.402 V^0.5
2 phi_F 2.926 V; V_FB -2.663 V
gate band bending at V_G=0: 0.681 V
surface/bulk electron ratio, weak inversion: 4.97e+11
V_on at V_G=0: formula 2.245 V, grid 2.245 V
forward V_T: formula 4.372 V, grid 4.372 V
onset slope dV_on/dV_G: -0.407, grid -0.407
V_R for 1 A/cm2: channel 2.411 V, diode 2.773 V
equal currents: 2.854 V, 15.5 A/cm2 in each
At V_G=0: V_R (V), channel and diode current (A/cm2)
  2.0  4.76e-06  2.80e-10
  2.2  1.00e-02  1.58e-08
  2.4  8.80e-01  1.53e-06
  2.6  4.66e+00  1.47e-03
  2.8  1.25e+01  2.57e+00
Total 1 A/cm2: V_G (V), V_R (V), excess channel share (%)
  0  2.411  100.00
  -1  2.729  79.99
  -2  2.772  0.81
  -3  2.773  -0.05
  -5  2.773  -0.09
V_on at V_G=-1, -2 V: 2.611, 2.864 V
V_FB shift -0.3 V: V_on 2.120 V; V_R at 1 A/cm2 2.292 V
V_FB shift +0.3 V: V_on 2.364 V; V_R at 1 A/cm2 2.522 V
trapped charge for 0.3 V shift: 1.29e+11 cm^-2
negative charge removing zero-bias bending: 1.15e+12 cm^-2
incomplete ionisation, Fermi shift: 51 mV
surface quantisation, barrier rise: 29 mV
source-end field, one-length decay formula (overstates mid-channel shift over tenfold): 49 mV
surface electron density / band density at onset: 0.0050
drift-layer drop at 1 A/cm2: 0.69 mV
oxide field over body at V_G=-5 V: -0.45 MV/cm
450 K: V_on 2.068 V
450 K, 1 A/cm2: channel 2.219 V, diode 2.450 V
every check passed
```
